# Duty-factor curve from a log-normal ratio of emission to capture times

The duty factor $D$ is the fraction of time during which the gate of a transistor is at its stress level. The result derived here is the fraction $F(D)$ of oxide defects that are charged after long operation under a fast periodic gate signal. If $\ln(\tau_e/\tau_c)$ is normally distributed over the defects with mean $m$ and standard deviation $s\gg1$, then

$$F(D)\simeq\Phi\!\left(\frac{m+\ln\frac{D}{1-D}}{s}\right),\qquad 0<D<1 .$$

Here $\Phi(z)=\int_{-\infty}^{z}\varphi(v)\,dv$ and $\varphi(v)=e^{-v^2/2}/\sqrt{2\pi}$ are the distribution function and the density of a standard normal variable. The derivation bounds the absolute error and shows in what sense the curve has a plateau with steep flanks.

## 1. Premises and conventions

1. Each defect has two states, neutral and charged. Its probability of being charged is $p(t)$, and $p(0)$ may have any value from 0 to 1. Defects act independently.
2. At the stress level a neutral defect captures a charge at the rate $1/\tau_c$, and emission is absent. At the recovery level a charged defect emits at the rate $1/\tau_e$, and capture is absent. Thus $\tau_c$ belongs to the stress level and $\tau_e$ to the recovery level. Both are positive and constant in time.
3. The gate signal has period $T$. The function $g(t)$ equals 1 at the stress level and 0 at the recovery level, and its mean over a period is $D$. The stress time $DT$ may be divided into any finite number of pulses.
4. Over the population of defects, $X=\ln(\tau_e/\tau_c)$ is normal with mean $m$ and standard deviation $s$.
5. The limit of high frequency, $T\to0$ at fixed total time $t$, is taken first. The limit of long total time, $t\to\infty$, follows.

## 2. One defect under a periodic signal

By premises 1 and 2, the probability obeys

$$\frac{dp}{dt}=\frac{g(t)}{\tau_c}\,(1-p)-\frac{1-g(t)}{\tau_e}\,p. \tag{1}$$

Define the dimensionless exposures per period

$$a=\frac{DT}{\tau_c},\qquad b=\frac{(1-D)T}{\tau_e}. \tag{2}$$

**A periodic solution exists and attracts all others.** The difference $\delta$ of two solutions of (1) obeys $d\delta/dt=-k(t)\,\delta$ with $k=g/\tau_c+(1-g)/\tau_e$. The integral of $k$ over one period is $a+b$, so each period multiplies $\delta$ by $e^{-(a+b)}<1$. Moreover, (1) gives $dp/dt\ge0$ at $p=0$ and $dp/dt\le0$ at $p=1$, so the interval from 0 to 1 is mapped into itself. The map over one period is therefore a contraction of this interval and has one fixed point. That point starts a periodic solution $\bar p(t)$. After $N$ whole periods, any other solution satisfies

$$|p-\bar p|\le e^{-N(a+b)}. \tag{3}$$

**The ripple is bounded.** Over one period, $\bar p$ gains $\int g(1-\bar p)\,dt/\tau_c\le a$ by capture and loses $\int(1-g)\bar p\,dt/\tau_e\le b$ by emission. Periodicity makes gain and loss equal, so both are at most $\min(a,b)$. The rise from the minimum of $\bar p$ to its next maximum cannot exceed the gain in one period. Hence

$$\bar p_{\max}-\bar p_{\min}\le\min(a,b). \tag{4}$$

**The ripple encloses a simple value.** For $0<D<1$, let $\bar p_1$ be the mean of $\bar p$ over the stressed part of the period and $\bar p_0$ its mean over the unstressed part. Equality of gain and loss reads

$$a(1-\bar p_1)=b\,\bar p_0. \tag{5}$$

Both means lie between $\bar p_{\min}$ and $\bar p_{\max}$. Equation (5) therefore gives $a(1-\bar p_{\max})\le b\,\bar p_{\max}$ and $a(1-\bar p_{\min})\ge b\,\bar p_{\min}$. Solving these two inequalities yields

$$\bar p_{\min}\le p_*\le\bar p_{\max},\qquad p_*=\frac{a}{a+b}. \tag{6}$$

Combining (3), (4) and (6), after $N$ whole periods,

$$|p-p_*|\le\min(a,b)+e^{-N(a+b)}. \tag{7}$$

As $T\to0$ at fixed $t$, the first term vanishes, and $N(a+b)$ tends to $t\,[D/\tau_c+(1-D)/\tau_e]$. The second term then vanishes as $t\to\infty$. The limiting probability is $p_*$, and the period cancels from it:

$$p_*=\frac{D/\tau_c}{D/\tau_c+(1-D)/\tau_e}
=\frac{1}{1+\frac{1-D}{D}\,\frac{\tau_c}{\tau_e}} . \tag{8}$$

At $D=0$ emission alone acts and $p\to0$. At $D=1$ capture alone acts and $p\to1$. Equation (8) in its first form includes both ends.

## 3. Average over the population

Introduce the log-odds of the duty factor and the logistic function,

$$\lambda=\ln\frac{D}{1-D},\qquad \sigma(y)=\frac{1}{1+e^{-y}} . \tag{9}$$

Since $\frac{1-D}{D}\frac{\tau_c}{\tau_e}=e^{-(X+\lambda)}$, equation (8) becomes $p_*=\sigma(X+\lambda)$. The two times enter through their ratio alone.

The deviation $|p-p_*|$ is at most 1 and tends to zero for each defect in the limits of premise 5. By dominated convergence its population average tends to zero too. The charged fraction is therefore

$$F(D)=\mathbb E\,[\sigma(X+\lambda)]
=\int_{-\infty}^{\infty}\varphi(v)\,\sigma(m+\lambda+sv)\,dv . \tag{10}$$

## 4. Reduction to the normal distribution function

The function $\sigma$ rises from 0 to 1, so it is the distribution function of a random variable $L$, with density $\sigma'(y)=\sigma(y)[1-\sigma(y)]$. Because $\sigma(-y)=1-\sigma(y)$, this density is even.

Write $X=m+sV$ with $V$ standard normal, and take $L$ independent of $V$. Then (10) is the probability that $L\le m+\lambda+sV$, or equivalently that $-V\le(m+\lambda-L)/s$. As $-V$ is also standard normal,

$$F(D)=\mathbb E\left[\Phi\!\left(z-\frac{L}{s}\right)\right],\qquad z=\frac{m+\lambda}{s}. \tag{11}$$

For large $s$ the shift $L/s$ is small in mean square, which suggests a Taylor expansion about $z$. It needs the moments of $L$. The odd ones vanish by symmetry. For the second, integration by parts with $1-\sigma(y)=1/(e^y+1)$ gives

$$\mathbb E[L^2]=2\int_0^\infty y^2\sigma'(y)\,dy
=4\int_0^\infty\frac{y\,dy}{e^y+1}
=4\sum_{n=1}^{\infty}\frac{(-1)^{n-1}}{n^2}
=\frac{\pi^2}{3}. \tag{12}$$

The sum follows from $1/(e^y+1)=\sum_{n\ge1}(-1)^{n-1}e^{-ny}$ for $y>0$, integrated term by term. In the same way,

$$\mathbb E[L^4]=8\int_0^\infty\frac{y^3\,dy}{e^y+1}
=48\sum_{n=1}^{\infty}\frac{(-1)^{n-1}}{n^4}=\frac{7\pi^4}{15}. \tag{13}$$

**Leading order with a bound.** Taylor's theorem gives

$$\left|\Phi(z-h)-\Phi(z)+h\varphi(z)\right|\le\frac{h^2}{2}\max_v|\varphi'(v)| .$$

The derivative $\varphi'(v)=-v\varphi(v)$ has its largest magnitude at $v=\pm1$, namely $1/\sqrt{2\pi e}$. Setting $h=L/s$ and averaging removes the linear term and leaves

$$\boxed{\;\left|F(D)-\Phi\!\left(\frac{m+\ln\frac{D}{1-D}}{s}\right)\right|
\le\frac{C_2}{s^2},\qquad C_2=\frac{\pi^2}{6\sqrt{2\pi e}}\;} \tag{14}$$

with $C_2=$ 0.398. The bound holds for every $m$ and every $D$ between 0 and 1. It turns the condition $s\gg1$ into a definite absolute error.

**First correction.** Continuing the Taylor expansion to the cubic term, which averages to zero, gives

$$F(D)=\Phi(z)-\frac{\pi^2}{6s^2}\,z\,\varphi(z)+R,\qquad
|R|\le\frac{7\pi^4}{360\,s^4}\max_v|\varphi'''(v)| . \tag{15}$$

Here $\varphi'''(v)=(3v-v^3)\varphi(v)$. Its stationary points satisfy $v^4-6v^2+3=0$, so $v^2=3\pm\sqrt6$. The pair with the minus sign gives the larger magnitude, and the bound becomes $|R|\le C_4/s^4$ with $C_4=$ 1.04. The correction in (15) raises the charged fraction where $z<0$ and lowers it where $z>0$.

## 5. Plateau and flanks

**Plateau.** The slope of $\Phi$ is at most $1/\sqrt{2\pi}$. Equation (14) therefore implies

$$\left|F(D)-\Phi\!\left(\frac ms\right)\right|
\le\frac{1}{s\sqrt{2\pi}}\left|\ln\frac{D}{1-D}\right|+\frac{C_2}{s^2}. \tag{16}$$

Choose any fixed $\epsilon$ between 0 and $1/2$. For $\epsilon\le D\le1-\epsilon$ the logarithm has magnitude at most $\ln[(1-\epsilon)/\epsilon]$. If $s$ grows at fixed $m/s$, the right side of (16) tends to zero uniformly over this range. The middle part of the curve thus flattens to the height $\Phi(m/s)$, which equals $1/2$ for $m=0$.

At finite $s$ the plateau retains a slope. Since $d\lambda/dD=1/[D(1-D)]$, the approximation has

$$\frac{d\Phi(z)}{dD}=\frac{\varphi(z)}{s\,D(1-D)}, \tag{17}$$

which at $D=1/2$ is $4\varphi(m/s)/s$.

**Flanks.** Because $F(0)=0$ and $F(1)=1$, the rise to the plateau takes place below $\epsilon$, and the rise from it to 1 takes place above $1-\epsilon$. In the limit just described, the mean slopes over these two end intervals are $\Phi(m/s)/\epsilon$ and $[1-\Phi(m/s)]/\epsilon$. They can be made as large as desired by the choice of $\epsilon$.

The slope at the end $D=0$ also follows from (8). With $r=\tau_e/\tau_c=e^X$,

$$\frac{p_*}{D}=\frac{r}{1+D(r-1)} .$$

For $D\le1/2$ the denominator is at least $1-D\ge1/2$, so the ratio is at most $2r$. The mean of $r$ is finite, and dominated convergence gives

$$\lim_{D\to0}\frac{F(D)}{D}=\mathbb E[r]
=\int_{-\infty}^{\infty}\varphi(v)\,e^{m+sv}\,dv=e^{m+s^2/2}. \tag{18}$$

The last step completes the square in the exponent. Exchanging the roles of capture and emission replaces $D$ by $1-D$ and $m$ by $-m$, so

$$\lim_{D\to1}\frac{1-F(D)}{1-D}=e^{-m+s^2/2}. \tag{19}$$

At fixed $m/s$ both end slopes grow without limit as $s$ increases.

**Absolute and relative accuracy.** The approximation $\Phi(z)$ does not reproduce (18). For $z\le0$ one has $\Phi(z)\le\frac12e^{-z^2/2}$, and for $\lambda\le0$ one has $1/D=1+e^{-\lambda}\le2e^{-\lambda}$. Hence, for sufficiently negative $\lambda$,

$$\frac{\Phi(z)}{D}\le\exp\!\left[-\lambda-\frac{(m+\lambda)^2}{2s^2}\right]\to0
\qquad(\lambda\to-\infty). \tag{20}$$

The ratio $\Phi(z)/F(D)$ therefore tends to zero as $D\to0$. This is compatible with (14), which limits the absolute error: both fractions vanish there, but at different rates. Close to $D=0$ the integral (10) or the limit (18) gives the charged fraction itself. By the same exchange of roles, this applies to the neutral fraction close to $D=1$.

## 6. Illustration: a clock-gated buffer

Consider a model transistor in a clock-gated buffer. During each gating period of 10⁻⁶ s the clock runs for a fraction 0.2 of the time, in whole cycles, and holds the gate at the stress level for a fraction 0.5 of each cycle. For the rest of the period the gate stays at the recovery level. The duty factor is the product of the two fractions, $D=$ 0.1. Premise 3 covers this train of pulses, with $T$ equal to the gating period.

The defect population is a model with assumed parameters $m=$ 1 and $s=$ 5. Its capture times are assumed to lie between 10⁻⁴ s and 10⁶ s. The total operating time is 10⁸ s, a whole number of gating periods.

**Check of the two limits.** In (7), $\min(a,b)\le a=DT/\tau_c$, which is largest for the shortest capture time. Likewise $N(a+b)\ge Dt/\tau_c$, which is smallest for the longest capture time. For every defect of the model, whatever its emission time,

$$|p-p_*|\le\frac{DT}{\tau_{c,\min}}+e^{-Dt/\tau_{c,\max}} .$$

The right side is 0.0010. The population average differs from $F(D)$ by no more than this.

**Charged fraction.** The log-odds are $\lambda=\ln[D/(1-D)]=$ −2.197, so $z=(m+\lambda)/s=$ −0.2394. The successive results are:

| Quantity at $D=$ 0.1 | Value |
|---|---|
| $\Phi(z)$ | 0.4054 |
| bound $C_2/s^2$ on its error | 0.016 |
| $\Phi(z)$ with the correction in (15) | 0.4115 |
| bound $C_4/s^4$ on the remaining error | 0.0017 |
| $F(D)$ from the integral (10) | 0.4108 |

Both approximations lie within their bounds of the integral.

**Position on the curve.** With the clock running without gating, the duty factor would be 0.5, and the integral (10) gives a charged fraction of 0.5747. Gating multiplies the duty factor by 0.2 but the charged fraction by 0.71. The mean slope of $F$ is 4.1 between $D=0$ and $D=$ 0.1, and 0.41 between $D=$ 0.1 and $D=$ 0.5. In this model the gated buffer has already passed the steep flank, and its charged fraction is 0.411.